# What discarding unbroken capacitors does to a Weibull lifetime fit

## Question

I am testing SiO2 interlayer capacitors at constant voltage and want the characteristic lifetime $\eta$ of a Weibull distribution. I take the slope $\beta=2$ as known. The test stops after 80 h, whether or not every capacitor has broken.

To check my analysis I simulated a lot of 20 capacitors with a true $\eta$ of 100 h. Nine failed before 80 h, at

9.9, 45.4, 47.1, 54.8, 55.9, 59.0, 73.6, 75.4 and 75.9 h.

The other eleven have no failure time, so I left them out and fitted the nine by maximum likelihood. I got 58.5 h. My reasoning is that leaving out capacitors makes the sample smaller and the answer noisier, and that a larger lot would cure this. Is that right? If not, may I at least regard the result as a safe, cautious figure for comparing films?

## Answer

A larger lot will not cure it. The nine capacitors are not a random subset of the twenty: they were selected for having short lives. Your fit treats them as a complete sample, and its answer settles on a wrong value as the lot grows. That value can be calculated.

### What your fit computes

Let the lifetimes be independent, with

$$F(t)=1-e^{-(t/\eta)^\beta},\qquad f(t)=\frac{dF}{dt}=\frac{\beta t^{\beta-1}}{\eta^\beta}e^{-(t/\eta)^\beta}.$$

At $t=\eta$ a fraction $1-e^{-1}$, or 63.2 %, has failed. All $n$ capacitors start together, the test stops at a preset time $T$, and $r$ of them have failed by then.

Since $\beta$ is known, it is convenient to use $\theta=\eta^\beta$ as the unknown. With $S=\sum_i t_i^\beta$ summed over the failures, the log-likelihood of a complete sample of size $r$ is

$$\ell_{\rm naive}=\sum_{i=1}^r\ln f(t_i)=\text{const}-r\ln\theta-\frac{S}{\theta}.$$

The constant contains $\beta$ and the times but not $\theta$. The derivative is

$$\frac{d\ell_{\rm naive}}{d\theta}=-\frac r\theta+\frac S{\theta^2}=\frac{r}{\theta^2}\left(\frac Sr-\theta\right),$$

which is positive below $\theta=S/r$ and negative above it. The maximum is therefore at

$$\eta_{\rm naive}^\beta=\frac Sr .$$

For your lot $S=30849.36\ \text{h}^2$, so $S/r=3427.71\ \text{h}^2$ and $\eta_{\rm naive}=58.55$ h. Your arithmetic is right; the likelihood is wrong for these data.

### Where it goes for an infinite lot

Define $u=(t/\eta)^\beta$ and $c=(T/\eta)^\beta$. Then $P(u<x)=F(\eta x^{1/\beta})=1-e^{-x}$, so $u$ is an exponential variable with mean 1. A capacitor enters your fit if $u<c$. The mean of $u$ among those capacitors is

$$m(c)=\frac{\int_0^c u\,e^{-u}du}{1-e^{-c}} .$$

Integration by parts gives the numerator:

$$\int_0^c u e^{-u}du=-ce^{-c}+\int_0^c e^{-u}du=1-e^{-c}-ce^{-c}.$$

Dividing, and multiplying top and bottom of the last term by $e^c$,

$$m(c)=1-\frac{ce^{-c}}{1-e^{-c}}=1-\frac{c}{e^c-1}.$$

As $n\to\infty$ at fixed $T$, the number of failures also grows without limit, and by the law of large numbers $S/r\to\theta\,m(c)$. Hence

$$\boxed{\eta_{\rm naive}\to\eta\left[1-\frac{c}{e^c-1}\right]^{1/\beta}}$$

For $c>0$ the fraction $c/(e^c-1)$ is positive, and it is less than 1 because $e^c>1+c$. The bracket lies between 0 and 1, so the limit is below $\eta$ for every finite test time.

In your case $c=(80/100)^2=0.64$, a fraction 0.473 fails, and $m=0.2861$. The limit is $100\ \text{h}\times\sqrt{0.2861}=53.5$ h, or $1.93\times10^5$ s, against a true $3.60\times10^5$ s. The fit is 47 % low relative to the true value.

Small lots have the same fault. Given $r\ge1$ failures, each failure is an independent draw from the distribution restricted to $t<T$, so

$$E[\eta_{\rm naive}^\beta\mid r]=\eta^\beta m(c)$$

whatever $r$ is. The bias in $\eta^\beta$ does not depend on lot size; only the scatter does. In 40000 simulated lots of 20, the naive estimate had mean 53.2 h and standard deviation 5.9 h. None of them could have reached 100 h, because $(S/r)^{1/\beta}$ is a power mean of times that are all below 80 h.

### Why it is not a safe figure for comparisons

The naive limit is low, which may look cautious for one film. To see what happens when films are compared in the same test, hold $T$ and $\beta$ fixed and let $\eta$ vary. Since $\theta=T^\beta/c$, the limit can be written

$$\theta\,m(c)=T^\beta g(c),\qquad g(c)=\frac{m(c)}c=\frac1c-\frac1{e^c-1}.$$

Its derivative is

$$g'(c)=-\frac1{c^2}+\frac{e^c}{(e^c-1)^2}=-\frac1{c^2}+\frac1{4\sinh^2(c/2)}<0,$$

because $\sinh(c/2)>c/2$. A better film has smaller $c$ and therefore a larger naive limit, as it should. But the rise is bounded. For small $c$, expanding $e^c-1=c(1+c/2+c^2/6+\dots)$ gives

$$\frac{c}{e^c-1}=1-\frac c2+\frac{c^2}{12}-\dots,\qquad g(c)=\frac12-\frac c{12}+\dots$$

So $g<1/2$, and the naive limit stays below

$$T\,2^{-1/\beta}$$

however long the film lives. Here this ceiling is 56.6 h. With the test still stopped at 80 h:

| True $\eta$ (h) | Naive limit (h) |
|---:|---:|
| 100 | 53.5 |
| 200 | 55.8 |
| 400 | 56.4 |
| 800 | 56.5 |

An eightfold improvement in life raises the fitted value by about 6 %. When few capacitors fail, the naive fit mainly reports how long you ran the test. Physically, the early failures of a very durable film have a density proportional to $t^{\beta-1}$ up to $T$, and that shape no longer contains $\eta$. The information about durability is in how few failed, which is what you discarded.

The ceiling applies to the large-sample limit. A single lot can exceed it by chance, as your 58.55 h does.

In the opposite limit of a long test, $m(c)\simeq1-ce^{-c}$, so the relative deficit in $\eta$ is about $ce^{-c}/\beta$. For the film with $\eta=100$ h, the naive limit is 64.7 h for a 100 h test, 85.7 h for 150 h, 96.2 h for 200 h and 99.9 h for 300 h. At 200 h, $c=4$ and only $e^{-4}$, about 2 %, survive; omitting them still costs nearly 4 %.

### The fit that keeps the survivors

You do not know when a survivor would have failed, but you know that it lasted beyond $T$. The probability of that is $1-F(T)=e^{-T^\beta/\theta}$. Each of the $n-r$ survivors contributes this factor, so

$$\ell_{\rm cens}=\text{const}-r\ln\theta-\frac{S+(n-r)T^\beta}{\theta}.$$

This has the same form as before with a larger sum, and for $r\ge1$ its maximum is at

$$\eta_{\rm cens}^\beta=\frac{S+(n-r)T^\beta}{r}.$$

The survivors add to the numerator, which measures accumulated exposure, but not to the denominator, which counts failures. If there is at least one failure and one survivor, this estimate is necessarily larger than the naive one.

For your lot the survivor term is $11\times80^2=70400\ \text{h}^2$, and

$$\eta_{\rm cens}=\sqrt{\frac{30849.36+70400}{9}}\ \text{h}=106.1\ \text{h}.$$

To see that it converges to the right value, note that the numerator is $\sum\min(t,T)^\beta$ over all $n$ capacitors. Divided by $n\theta$, it tends to

$$E[\min(u,c)]=\int_0^cP(u>x)\,dx=\int_0^ce^{-x}dx=1-e^{-c}.$$

The first equality holds because $\min(u,c)$ is the length of the part of $(0,c)$ lying below $u$. The failed fraction $r/n$ tends to the same number, $1-e^{-c}$. The ratio is 1, so $\eta_{\rm cens}\to\eta$.

Simulated lots of increasing size show the two limits:

| $n$ | Naive (h) | Censored (h) |
|---:|---:|---:|
| 100 | 52.54 | 97.07 |
| 10000 | 53.77 | 102.25 |
| 1000000 | 53.48 | 99.96 |

The censored value at $n=10000$ is further off than one would expect. Its standard error, from the information formula below, is about 0.7 h, so this draw is a fluctuation of about three standard errors. The largest lot lies within 0.1 h of the true value.

In lots of 20 the censored estimate has mean 102.8 h and standard deviation 18.5 h. It has a small upward bias at this size and much more scatter than the naive fit. The small scatter of the naive fit is no sign of accuracy: its values cluster around the wrong lifetime.

### Can the failures alone ever be enough?

In principle, yes, if the fit knows how they were selected. The density of a lifetime, given that it is below $T$, is $f(t)/F(T)$. Writing $a=T^\beta$, the log-likelihood becomes

$$\ell_{\rm trunc}=\text{const}-r\ln\theta-\frac S\theta-r\ln\left(1-e^{-a/\theta}\right).$$

For the last term,

$$\frac{d}{d\theta}\ln\left(1-e^{-a/\theta}\right)=-\frac{a}{\theta^2}\,\frac{e^{-a/\theta}}{1-e^{-a/\theta}}=-\frac a{\theta^2}\,\frac1{e^{a/\theta}-1},$$

and therefore

$$\frac{d\ell_{\rm trunc}}{d\theta}=\frac r{\theta^2}\left[\frac Sr-\left(\theta-\frac a{e^{a/\theta}-1}\right)\right].$$

The round bracket is $a\,g(a/\theta)$, the function studied above. It rises with $\theta$ from 0 towards $a/2$. For a large lot $S/r$ tends to its value at the true $\theta$, so the solution tends to the truth. Discarding survivors is thus not fatal in itself; the error lies in then treating the failures as complete data.

The price is high. If $S/r\ge T^\beta/2$, the derivative is positive for every $\theta$ and there is no finite maximum. Your lot is such a case: $3427.71\ \text{h}^2$ exceeds $T^2/2=3200\ \text{h}^2$. This happened in 28.7 % of the simulated lots of 20.

The loss of precision follows from the Fisher information. Let $\lambda=\ln\theta$. At the true value, one failure contributes $d\ell_{\rm trunc}/d\lambda=u-m(c)$, whose variance is the variance $v$ of $u$ among failures. A second integration by parts gives

$$E[u^2\mid u<c]=2m(c)-\frac{c^2}{e^c-1}.$$

With $q=c/(e^c-1)$ and $m=1-q$,

$$v=2m-cq-m^2=1-q(c+q)=1-\frac{c^2e^c}{(e^c-1)^2}.$$

The last step uses $c+q=ce^c/(e^c-1)$. The information on $\lambda$ per capacitor tested is thus $F(T)v$. For the censored fit, $-d^2\ell_{\rm cens}/d\lambda^2=\sum\min(t,T)^\beta/\theta$, with mean $E[\min(u,c)]=F(T)$ per capacitor. Because $\lambda=\beta\ln\eta$, both are multiplied by $\beta^2$ when expressed for $\ln\eta$:

$$I_{\rm cens}=\beta^2F(T),\qquad I_{\rm trunc}=\beta^2F(T)\,v.$$

The large-sample standard error of $\ln\eta$ is $1/\sqrt{nI}$. Here $v=0.0334$, so the truncated fit needs about 30 times as many capacitors for the same precision. It can serve for a lot of thousands whose number of survivors has been lost: at these settings one lot of 100 in ten still has no finite maximum, and about 5000 capacitors are needed to bring nine estimates in ten within roughly 10 % of $\eta$. It is a poor choice when you can count the survivors.

### A probability plot does not avoid the problem

Taking logarithms of the Weibull law gives the usual straight line,

$$\ln[-\ln(1-F)]=\beta(\ln t-\ln\eta).$$

If you rank only the failures, the plotted fraction $p$ estimates $F(t)/F(T)$, which is larger than $F(t)$. Every point sits higher than it would if all the capacitors were ranked, and in a large lot the line reaches 63.2 % too early.

A least-squares line of fixed slope has $\ln\eta_{\rm plot}$ equal to the average of $\ln t-\beta^{-1}\ln[-\ln(1-p)]$. In a large lot the failure at rank $p$ satisfies $F(t)=pF(T)$, so

$$\ln\frac{\eta_{\rm plot}}{\eta}=\frac1\beta\int_0^1\left\{\ln[-\ln(1-pF(T))]-\ln[-\ln(1-p)]\right\}dp<0.$$

The sign follows from $pF(T)<p$. For your settings the limit is 59.6 h: a different wrong number from the likelihood fit, with the same cause.

### How this sits beside real capacitors

The example uses rough values for an accelerated test: a 20 nm SiO2 film at 7.5 MV/cm (15 V) and 398 K. This film is thin for an interlayer dielectric, and the field is far above ordinary operating fields. Both $\beta$ and $\eta$ depend on the film, electrodes and area, so 100 h is a model parameter and not a property of SiO2.

Real lots violate the assumption of identical capacitors. Suppose the thickness has a standard deviation of 0.2 nm at constant voltage, and life falls exponentially with field at 4 cm/MV. The true 63.2 % life is then 100.4 h, while the large-sample fits give 96.8 h with survivors and 52.1 h without. If 2 % of the capacitors have defects that break almost at once, the fits give 97.9 h and 52.4 h, against 100 h for the sound ones. If you assume a slope of 1.8 or 2.2 when the truth is 2, the censored limit becomes 103.5 h or 97.3 h. An oven 1 K too hot shortens life by a factor 1.06 for an activation energy of 0.8 eV. In this example each of these effects is much smaller than the 47 % error from the naive fit. The thickness effect grows quickly with the spread: the censored fit lies 4 % below the true 63.2 % life at 0.2 nm, 19 % below at 0.6 nm and 33 % below at 1.0 nm. That does not carry over to a very durable film: when few capacitors fail, the censored fit extrapolates far beyond $T$, and a wrong slope or a few early defects can then shift it strongly.

A tunnelling estimate with a triangular 3.1 eV barrier and a tunnelling mass of 0.42 electron masses gives about $10^{-6}$ A/cm², hence about 0.3 C/cm² by the end of the test. This is an order of magnitude at best: a mass of 0.50 lowers it about 20 times, a mass of 0.36 or image-force lowering raises it about 10 times, the barrier depends on the electrode, and defect-assisted conduction in a deposited film is not included. Self-heating across 1000 nm of underlying oxide is only about $10^{-7}$ K. The damage done by the charge is not modelled separately; it is taken to be contained in the assumed lifetime law.

The fitted life belongs to the stress condition. With the same activation energy, cooling to 358 K at unchanged field multiplies life by 13.5. If you use that factor to extrapolate the 398 K results, it multiplies the true and the naive values alike and leaves their ratio unchanged. A new 80 h test at 358 K would be different: its naive limit would again lie below the 56.6 h ceiling, and with $\eta$ near 1350 h a lot of 20 would show no failure at all with probability 0.93.

For your data, then, use the censored formula and report the number tested, the number failed and the stopping time along with the result. As written, it requires that every survivor stayed on test until the preset time $T$. If a capacitor is removed earlier, for a reason unrelated to its remaining life, its own leaving time to the power $\beta$ replaces $T^\beta$ in the sum. If no capacitor fails, $\ell_{\rm cens}$ rises with $\theta$ without reaching a maximum, and the data can support only a lower bound on $\eta$. If $\beta$ is unknown, it must be fitted together with $\eta$, again with the survivors included; the closed formulas above then no longer suffice. The numerical output below lists the values used here.

## Computed results

```
SiO2 thickness: 20 nm; stress field: 7.5 MV/cm
stress voltage: 15.0 V; temperature: 398 K
slope beta: 2.0; true eta: 100 h; test end: 80 h
c = (T/eta)^beta: 0.6400; fraction failed: 0.4727
m(c), mean of u among failures: 0.2861
naive limit: 53.49 h = 1.926e+05 s
true eta in seconds: 3.600e+05 s
naive limit / true eta: 0.5349
simulated lot: 20 tested, 9 failed, 11 survived
failure times (h): 9.9 45.4 47.1 54.8 55.9 59.0 73.6 75.4
failure times (h): 75.9
sum of t^2 over failures: 30849.36 h^2
survivor term (n-r)T^2: 70400.00 h^2
lot, naive fit: 58.55 h; censored fit: 106.07 h
lot mean t^2: 3427.71 h^2; T^2/2: 3200.00 h^2
lot, truncated fit: no finite maximum
40000 lots of 20, naive: mean 53.2 h, sd 5.9 h
same lots, censored: mean 102.8 h, sd 18.5 h
lots with no finite truncated fit: 28.7 %
n = 100: naive 52.54 h, censored 97.07 h
n = 10000: naive 53.77 h, censored 102.25 h
n = 1000000: naive 53.48 h, censored 99.96 h
failures-only probability plot, limit: 59.64 h
v, variance of u among failures: 0.03345
sample-size factor truncated/censored: 29.9
true eta 100 h, test 80 h: naive limit 53.49 h
true eta 200 h, test 80 h: naive limit 55.81 h
true eta 400 h, test 80 h: naive limit 56.38 h
true eta 800 h, test 80 h: naive limit 56.52 h
ceiling T*2^(-1/beta): 56.57 h
true eta 100 h, test 100 h: naive limit 64.65 h
true eta 100 h, test 150 h: naive limit 85.73 h
true eta 100 h, test 200 h: naive limit 96.20 h
true eta 100 h, test 300 h: naive limit 99.94 h
thickness sd: 0.2 nm; field slope: 4.0 cm/MV
thickness spread: true 63.2% life 100.4 h
  naive 52.1 h, censored 96.8 h
assumed slope 1.8: naive 52.9 h, censored 103.5 h
assumed slope 2.2: naive 54.1 h, censored 97.3 h
2 % early defects: naive 52.4 h, censored 97.9 h
activation energy: 0.8 eV; oven 1 K too hot: life / 1.060
life factor from 398 K to 358 K: 13.5
barrier: 3.1 eV; tunnelling mass: 0.42 m_e
tunnelling current density: 1.1e-06 A/cm2
charge passed by test end: 3.2e-01 C/cm2
self-heating across 1000 nm of oxide: 1.2e-07 K
```
